\section*{Interfacial energy from missing entropy: the Spaepen model}

A crystal nucleus in an undercooled melt costs interfacial energy. In the model below this cost comes entirely from entropy: liquid atoms next to a dense crystal plane have fewer arrangements than atoms deep in the liquid. The guide derives the interfacial energy, the nucleation barrier and the apparent Turnbull coefficient. At each pause, cover the lines that follow and write down your prediction.

\subsection*{1. Conventions and premises}

Molar quantities refer to one mole of atoms. The entropy of fusion $\Delta S_f>0$ is liquid minus crystal, $V_m$ is the molar volume of the crystal, and $\Delta T=T_m-T>0$ is the undercooling below the melting temperature $T_m$. The Boltzmann constant is $k$, and $R=N_Ak$. The premises are:

\begin{enumerate}
\item Crystal, interface layer and liquid have the same composition, and the crystal melts congruently at $T_m$.
\item The crystal ends at a dense atomic plane. All atoms up to and including this plane have the bulk crystal enthalpy and entropy.
\item Atoms beyond the plane have the enthalpy, the volume and the non-configurational entropy of the bulk liquid. The first liquid layer has fewer configurations than an equal layer in the bulk liquid; later layers have the bulk number. The configurations counted are equally probable, and their numbers do not depend on temperature.
\item Crystal and liquid have equal molar heat capacities between $T$ and $T_m$, at the fixed pressure of the melt.
\item The nucleus is a strain-free, incompressible sphere. Its interfacial energy $\gamma$ is isotropic and equal to that of the flat interface, and $V_m$ is independent of temperature.
\end{enumerate}

The dividing surface lies between the last crystal plane and the first liquid layer. Every atom is thereby assigned to one phase, and $\gamma$ is the excess Gibbs energy per area relative to the two bulk phases so assigned. This convention also fixes $\gamma$ below $T_m$, where the bulk phases have different Gibbs energies.

\subsection*{2. From lost configurations to interfacial energy}

\textbf{Pause and predict.} The first liquid layer has the bulk enthalpy but less than the bulk entropy. Does its Gibbs energy lie above or below that of the bulk liquid?

Above. Consider an interface of area $A$. Let $\omega_b$ be the number of configurations that its first liquid layer would have in the bulk liquid, and $\omega_i<\omega_b$ the number beside the crystal. By Boltzmann's formula the layer lacks the entropy
\begin{equation}
S_{\rm lost}=k\ln\omega_b-k\ln\omega_i=k\ln\frac{\omega_b}{\omega_i}>0 .
\label{eq:lost}
\end{equation}
The excess enthalpy is zero and the excess entropy is $-S_{\rm lost}$. Since $G=H-TS$,
\begin{equation}
\gamma A=0-T(-S_{\rm lost})=T\,S_{\rm lost}.
\label{eq:excess}
\end{equation}
The interfacial energy is positive because the interfacial entropy is negative. This is the meaning of the word \emph{negentropic}.

Now express the loss per atom of the crystal plane. If the area $A$ contains $N_p$ plane atoms, define the dimensionless deficit $x$ by
\begin{equation}
\frac{S_{\rm lost}}{N_p}=x\,\frac{\Delta S_f}{N_A}.
\label{eq:x}
\end{equation}
Thus $x$ measures the loss per plane atom in units of the entropy of fusion per atom. The left side is independent of temperature by premise 3. Premise 4 makes $\Delta S_f$ constant, because
\begin{equation}
\frac{d\,\Delta S_f}{dT}=\frac{C_p^{\rm liquid}-C_p^{\rm crystal}}{T}=0 .
\label{eq:cp}
\end{equation}
Therefore $x$ is constant as well.

\textbf{Pause and predict.} The number of plane atoms per area is still needed. Which power of the volume per atom, $V_m/N_A$, has the dimension of an inverse area?

The power $-2/3$. Write
\begin{equation}
\frac{N_p}{A}=g\left(\frac{N_A}{V_m}\right)^{2/3},
\label{eq:g}
\end{equation}
where $g$ is a pure number set by the structure of the plane and the crystal. Combining (\ref{eq:excess}), (\ref{eq:x}) and (\ref{eq:g}) gives
\begin{equation}
\gamma=T\,x\,\frac{\Delta S_f}{N_A}\,g\,\frac{N_A^{2/3}}{V_m^{2/3}} .
\end{equation}
The powers of $N_A$ combine to $N_A^{-1/3}$, so
\begin{equation}
\boxed{\;\gamma=\alpha\,\frac{\Delta S_f\,T}{N_A^{1/3}V_m^{2/3}},\qquad \alpha=g\,x\;}
\label{eq:gamma}
\end{equation}
The coefficient $\alpha$ is a product of geometry and configurational loss. All other factors being constant, $\gamma$ is proportional to $T$, and $d\gamma/dT=\gamma/T>0$.

\subsection*{3. The geometric factor of dense planes}

\textbf{Pause and predict.} Let $a_p$ be the area per atom in the plane and $v$ the volume per atom. How does $g$ follow from them?

Since $N_p/A=1/a_p$ and $V_m/N_A=v$, equation (\ref{eq:g}) gives $g=v^{2/3}/a_p$.

In an fcc crystal with nearest-neighbour distance $d$, the dense plane is $(111)$. It is a triangular lattice with $a_p=\sqrt3\,d^2/2$. Successive planes are $\sqrt{2/3}\,d$ apart, so $v=a_p\sqrt{2/3}\,d=d^3/\sqrt2$. The basal plane of hcp with the ideal axial ratio has the same area per atom and the same spacing. Hence
\begin{equation}
g_{\rm fcc}=g_{\rm hcp}=\frac{(d^3/\sqrt2)^{2/3}}{\sqrt3\,d^2/2}=\frac{2^{2/3}}{\sqrt3}=0.916.
\end{equation}

In a bcc crystal with cube edge $a$, the dense plane is $(110)$. A rectangle with sides $a$ and $\sqrt2\,a$ holds two atoms, so $a_p=a^2/\sqrt2$, while $v=a^3/2$. Hence
\begin{equation}
g_{\rm bcc}=\frac{(a^3/2)^{2/3}}{a^2/\sqrt2}=2^{-1/6}=0.891.
\end{equation}

The configuration counts enter this derivation as data, through $\alpha$. The assumed coefficients, those of the Spaepen model, are $\alpha=0.86$ for fcc or hcp and $\alpha=0.71$ for bcc. Dividing by $g$ gives the deficits $x=0.938$ and $x=0.797$. In both cases the loss per plane atom is smaller than the entropy of fusion per atom.

A quasicrystal has no repeating unit cell, but equation (\ref{eq:g}) does not require one. It needs the mean number of atoms per area in the dense layer where the solid ends. A pair $(g,x)$ therefore describes an icosahedral solid too. If more liquid configurations fit beside its dense layer, $\omega_i$ is larger, and (\ref{eq:lost}) and (\ref{eq:x}) give a smaller $x$. At equal $g$ this means a lower $\alpha$.

\subsection*{4. The driving force}

At $T_m$ the two phases have equal Gibbs energies, so the enthalpy of fusion is
\begin{equation}
\Delta H_f=T_m\Delta S_f .
\label{eq:hf}
\end{equation}
With equal heat capacities both $\Delta H_f$ and $\Delta S_f$ keep their values on cooling. The Gibbs energy released per mole of atoms on freezing at $T$ is therefore $\Delta H_f-T\Delta S_f=\Delta S_f(T_m-T)$. Per volume of crystal it is
\begin{equation}
\Delta G_v=\frac{\Delta S_f\,\Delta T}{V_m}>0 .
\label{eq:dgv}
\end{equation}

\subsection*{5. The nucleation barrier}

A spherical nucleus of radius $r$ gains volume energy and pays interfacial energy:
\begin{equation}
W(r)=4\pi r^2\gamma-\frac{4\pi}{3}r^3\Delta G_v .
\label{eq:wr}
\end{equation}

\textbf{Pause and predict.} In (\ref{eq:gamma}), $\gamma$ depends on temperature. Does this add a term to $dW/dr$?

No. The nucleus grows at fixed $T$, so $\gamma$ is a constant in this derivative:
\begin{equation}
\frac{dW}{dr}=8\pi r\gamma-4\pi r^2\Delta G_v=0
\quad\Rightarrow\quad r^*=\frac{2\gamma}{\Delta G_v}.
\label{eq:rstar}
\end{equation}
At $r^*$ the second derivative is $8\pi\gamma-8\pi r^*\Delta G_v=-8\pi\gamma<0$, so this is a maximum. Its height is
\begin{equation}
W^*=\frac{16\pi\gamma^3}{\Delta G_v^2}-\frac{32\pi\gamma^3}{3\,\Delta G_v^2}
=\frac{16\pi}{3}\,\frac{\gamma^3}{\Delta G_v^2}.
\label{eq:wstar}
\end{equation}

\textbf{Pause and predict.} Insert (\ref{eq:gamma}) and (\ref{eq:dgv}). Which power of $V_m$ survives?

None. The cube of $\gamma$ contributes $V_m^{-2}$, and $\Delta G_v^{-2}$ contributes $V_m^{2}$:
\begin{equation}
W^*=\frac{16\pi}{3}\,
\frac{\alpha^3\Delta S_f^3T^3}{N_AV_m^2}\,
\frac{V_m^2}{\Delta S_f^2\Delta T^2}
=\frac{16\pi}{3}\,\alpha^3\,\frac{\Delta S_f}{N_A}\,\frac{T^3}{\Delta T^2}.
\end{equation}
Dividing by $kT$ and using $N_Ak=R$ gives
\begin{equation}
\boxed{\;\frac{W^*}{kT}=\frac{16\pi}{3}\,\alpha^3\,\frac{\Delta S_f}{R}\left(\frac{T}{\Delta T}\right)^2\;}
\label{eq:main}
\end{equation}

The reduced barrier depends on the structure through $\alpha^3$. It falls steadily on cooling, because
\begin{equation}
\frac{d}{dT}\left(\frac{T}{T_m-T}\right)=\frac{T_m}{(T_m-T)^2}>0 .
\label{eq:mono}
\end{equation}

\subsection*{6. The apparent Turnbull coefficient}

The Turnbull convention scales the interfacial energy with the enthalpy of fusion instead of $T\Delta S_f$:
\begin{equation}
\gamma=\alpha_T\,\frac{\Delta H_f}{N_A^{1/3}V_m^{2/3}} .
\label{eq:turnbull}
\end{equation}
Suppose $\gamma$ is deduced from nucleation at a temperature $T_n$ and then expressed in this form.

\textbf{Pause and predict.} If the negentropic model holds, will the resulting $\alpha_T$ be larger or smaller than $\alpha$?

Smaller. Equating (\ref{eq:gamma}) at $T_n$ with (\ref{eq:turnbull}), and using (\ref{eq:hf}),
\begin{equation}
\boxed{\;\alpha_T=\alpha\,\frac{T_n\Delta S_f}{\Delta H_f}=\alpha\,\frac{T_n}{T_m}\;}
\label{eq:app}
\end{equation}
The two coefficients coincide at $T_m$. Below it, the apparent coefficient is reduced by the factor $T_n/T_m$.

To predict $T_n$ itself, define nucleation as the point where the reduced barrier has fallen to a stated number $B$. By (\ref{eq:mono}) there is one such temperature between zero and $T_m$. With
\begin{equation}
K=\frac{16\pi}{3}\,\alpha^3\,\frac{\Delta S_f}{R},
\label{eq:k}
\end{equation}
equation (\ref{eq:main}) becomes $K\,T_n^2/(T_m-T_n)^2=B$. Both $T_n$ and $T_m-T_n$ are positive, so the positive root applies:
\begin{equation}
\frac{T_m-T_n}{T_n}=\sqrt{\frac KB}
\quad\Rightarrow\quad
T_n=\frac{T_m}{1+\sqrt{K/B}} .
\label{eq:tn}
\end{equation}
Substitution in (\ref{eq:app}) gives
\begin{equation}
\alpha_T=\frac{\alpha}{1+\sqrt{K/B}} .
\label{eq:appb}
\end{equation}

\textbf{Pause and predict.} Two solids have the same $T_m$, $\Delta S_f$ and $B$. Which needs the larger undercooling, the one with high or with low $\alpha$?

The one with high $\alpha$. A larger $\alpha$ raises $K$ and lowers $T_n$ in (\ref{eq:tn}). It also lowers the ratio $\alpha_T/\alpha$.

One more comparison shows what the temperature dependence of $\gamma$ does. Let $\gamma$ be frozen at its value for $T_m$. At a lower temperature $T$ it is then too large by the factor $T_m/T$, and (\ref{eq:wstar}) contains its cube. The frozen barrier therefore exceeds the negentropic one by
\begin{equation}
\frac{W^*_{\rm frozen}}{W^*}=\left(\frac{T_m}{T}\right)^3 .
\label{eq:frozen}
\end{equation}

\subsection*{7. Illustration: a model icosahedral Al--Pd--Mn melt}

Consider a model melt of the Al--Pd--Mn kind that freezes into an icosahedral solid under the five premises. Its parameters are assumed: $T_m=1100$ K, $\Delta S_f=10$ J\,mol$^{-1}$\,K$^{-1}$, $V_m=9$ cm$^3$\,mol$^{-1}$, $g=0.9$ and $x=0.4$. Nucleation is assumed to occur at $B=60$. The results belong to this model.

\textbf{Coefficient.} Equation (\ref{eq:gamma}) gives
\begin{equation}
\alpha=g\,x=0.360,
\end{equation}
which is below both the bcc and the fcc coefficient of section 3.

\textbf{Nucleation temperature.} From (\ref{eq:k}), $K=0.940$. Then (\ref{eq:tn}) gives
\begin{equation}
T_n=978\ \mathrm{K},\qquad \Delta T=122\ \mathrm{K}.
\end{equation}

\textbf{Interface and critical radius.} At $T_n$, equations (\ref{eq:gamma}), (\ref{eq:dgv}) and (\ref{eq:rstar}) give
\begin{equation}
\gamma=0.0963\ \mathrm{J\,m^{-2}},\quad
\Delta G_v=136\ \mathrm{J\,cm^{-3}},\quad
r^*=1.42\ \mathrm{nm}.
\end{equation}
Inserting this $\gamma$ and $\Delta G_v$ in (\ref{eq:wstar}) returns $W^*/kT_n=60.0$, as the nucleation condition requires.

\textbf{Pause and predict.} Before reading on, estimate the apparent Turnbull coefficient from $\alpha$, $T_n$ and $T_m$.

Equation (\ref{eq:app}) gives
\begin{equation}
\alpha_T=\alpha\,\frac{T_n}{T_m}=0.320.
\end{equation}
Had $\gamma$ been frozen at its melting-point value, (\ref{eq:frozen}) would put the reduced barrier at $T_n$ at 85.5 instead of 60.

\textbf{Effect of the lower coefficient.} Replace the icosahedral solid by a hypothetical fcc solid with the same $T_m$, $\Delta S_f$ and $B$, but with $\alpha=0.86$. At the temperature $T_n$ found above, its reduced barrier is 818. By (\ref{eq:tn}) it must be undercooled by 348 K before it nucleates, and its apparent Turnbull coefficient is then 0.588. In this model melt, the smaller entropy loss beside the icosahedral solid thus reduces the required undercooling from 348 K to 122 K.